**C6 of two helium atoms: diffuse p functions against short-range geminals**

The program computes the dispersion coefficient $C_6$, defined by the long-range energy $-C_6/R^6$ at nuclear distance $R$, and the effect of a geminal $-e^{-\gamma r_{12}}/\gamma$ with amplitudes fixed by the cusp conditions. For opposite-spin pairs the model leaves out the exchanged product, whose amplitude is 1/8; this alters the energy change from the geminal by about 1% at $R=8\,a_0$ and by less at larger $R$. It asserts that the full configuration interaction energy agrees with CCSD, and that the sum over states for $C_6$ agrees with an integral over imaginary frequencies. The MP2 orbital formula is asserted against pair energies of the real dimer and, for cc-pVTZ, against two-centre quadrature. Further assertions require that cc-pVQZ has a lower energy but a worse $C_6$ than aug-cc-pVDZ, and that, of four single shells added to cc-pVTZ, only the diffuse p shell restores most of the augmentation gain. The output shows a share of 95.5% for that shell and less than 1% in magnitude for each of the others. The energy change from the fixed geminal, multiplied by $R^3$, is asserted to decay at a rate close to $\gamma$; the output gives 1.0065 $a_0^{-1}$ for $\gamma=1\,a_0^{-1}$. At $R=24\,a_0$ the fixed geminal recovers about $9\times10^{-5}$% of the missing dispersion energy, while a freely optimised amplitude recovers about 34% in the program's large basis, which stops at f functions; with higher angular momenta this share is about 32%.

## Numerical check

```python
"""Dispersion coefficient C6 of two helium atoms: basis error and F12 geminals.

Result under test: the long-range energy is -C6/R^6. Its basis error is cured
by diffuse p functions. A geminal f = -exp(-gamma*r12)/gamma with amplitudes
fixed by the cusp conditions changes the energy only as exp(-gamma*R)/R^3.

Symbols: R distance of the nuclei; Z dipole transition moment; omega excitation
energy; phi occupied 1s orbital; eps its energy; F Fock matrix; w projected
geminal pair function; t geminal amplitude. Hartree atomic units throughout.
FCI is full configuration interaction (two electrons, singlet states).
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, null_space
from scipy.spatial.distance import cdist
from pyscf import gto, scf, cc, ao2mo


def smallest_exponent(shells, l):
    return min(prim[0] for sh in shells if sh[0] == l for prim in sh[1:])


def largest_exponent(shells, l):
    return max(prim[0] for sh in shells if sh[0] == l for prim in sh[1:])


def make_basis(letter, layers=0, only=None):
    """cc-pVXZ plus diffuse layers; 'only' restricts the angular momenta."""
    plain = gto.basis.load('cc-pV%sZ' % letter, 'He')
    aug = gto.basis.load('aug-cc-pV%sZ' % letter, 'He')
    extra = []
    for l in sorted({sh[0] for sh in plain}):
        if only is not None and l not in only:
            continue
        inner = smallest_exponent(plain, l)
        outer = smallest_exponent(aug, l)
        for k in range(layers):
            extra.append([l, [outer * (outer / inner)**k, 1.0]])
    return list(plain) + extra


def make_atom(basis):
    return gto.M(atom='He 0 0 0', basis={'He': basis}, unit='Bohr', verbose=0)


def run_hf(mol):
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.kernel()
    assert mf.converged
    return mf


def transform_integrals(mol, orbitals):
    """Two-electron integrals over the given orbitals, held in memory."""
    return ao2mo.kernel(mol.intor('int2e', aosym='s8'), orbitals,
                        compact=False)


def mp2_c6(mf):
    """C6 from orbital transitions 1s -> a, the MP2 long-range limit."""
    z = mf.mo_coeff.T @ mf.mol.intor('int1e_r')[2] @ mf.mo_coeff
    strength = z[0, 1:]**2
    gap = mf.mo_energy[1:] - mf.mo_energy[0]
    return 24 * np.sum(np.outer(strength, strength)
                       / (gap[:, None] + gap[None, :]))


def fci_atom(basis, keep=False):
    mol = make_atom(basis)
    mf = run_hf(mol)
    c = mf.mo_coeff
    n = c.shape[1]
    h = c.T @ mf.get_hcore() @ c
    z = c.T @ mol.intor('int1e_r')[2] @ c
    eri = transform_integrals(mol, c).reshape(n, n, n, n)
    p, q = np.triu_indices(n)
    weight = np.where(p == q, np.sqrt(0.5), 1.0)
    unit = np.eye(n)

    def one_body(o):
        m = o[np.ix_(p, p)] * unit[np.ix_(q, q)]
        m += o[np.ix_(q, q)] * unit[np.ix_(p, p)]
        m += o[np.ix_(p, q)] * unit[np.ix_(q, p)]
        m += o[np.ix_(q, p)] * unit[np.ix_(p, q)]
        return m * weight[:, None] * weight[None, :]

    pc, qc = p[:, None], q[:, None]
    two = eri[pc, p[None, :], qc, q[None, :]]
    two = two + eri[pc, q[None, :], qc, p[None, :]]
    ham = one_body(h) + two * weight[:, None] * weight[None, :]
    energy, states = np.linalg.eigh(ham)
    dipole = one_body(z) @ states[:, 0]
    moment2 = (states.T @ dipole)[1:]**2
    omega = energy[1:] - energy[0]
    c6 = 6 * np.sum(np.outer(moment2, moment2)
                    / (omega[:, None] + omega[None, :]))
    out = dict(E=energy[0], C6=c6, alpha=2 * np.sum(moment2 / omega),
               mp2=mp2_c6(mf), n=n, mf=mf)
    if keep:
        out.update(ham=ham, dipole=dipole)
    return out


# ---------- FCI C6 in plain and augmented sets ----------
results = {}
for letter in 'DTQ':
    results['cc-pV%sZ' % letter] = fci_atom(make_basis(letter))
    results['aug-cc-pV%sZ' % letter] = fci_atom(
        make_basis(letter, 1), keep=(letter == 'T'))
results['d-aug-cc-pVQZ'] = fci_atom(make_basis('Q', 2))
reference = results['d-aug-cc-pVQZ']['C6']
plain_t, aug_t = results['cc-pVTZ'], results['aug-cc-pVTZ']

# The constructed augmented set must be the published one.
published = run_hf(make_atom(gto.basis.load('aug-cc-pVTZ', 'He')))
assert published.mol.nao == aug_t['n']
assert abs(published.e_tot - aug_t['mf'].e_tot) < 1e-9

# CCSD is exact for two electrons and uses independent code.
ccsd = cc.CCSD(aug_t['mf'])
ccsd.incore_complete = True
ccsd.conv_tol = 1e-10
ccsd.kernel()
assert abs(ccsd.e_tot - aug_t['E']) < 1e-6

# Imaginary-frequency integral with linear solves instead of state sums.
x, wx = np.polynomial.legendre.leggauss(40)
shifted = aug_t['ham'] - aug_t['E'] * np.eye(len(aug_t['ham']))
square = shifted @ shifted
c6_integral = 0.0
for xi, wi in zip(x, wx):
    u = (1 + xi) / (1 - xi)
    solved = np.linalg.solve(square + u * u * np.eye(len(square)),
                             shifted @ aug_t['dipole'])
    alpha_u = 2 * aug_t['dipole'] @ solved
    c6_integral += 3 / np.pi * wi * 2 / (1 - xi)**2 * alpha_u**2
assert abs(c6_integral / aug_t['C6'] - 1) < 1e-5

# Better energy does not imply better C6.
cc_q, aug_d = results['cc-pVQZ'], results['aug-cc-pVDZ']
assert cc_q['E'] < aug_d['E']
assert abs(cc_q['C6'] - reference) > abs(aug_d['C6'] - reference)
assert abs(aug_t['C6'] / reference - 1) < 0.06

# ---------- which added shell restores C6? ----------
base = make_basis('T')
p_high, p_low = largest_exponent(base, 1), smallest_exponent(base, 1)
tight_p = [1, [p_high * p_high / p_low, 1.0]]
trials = {'diffuse s': make_basis('T', 1, (0,)),
          'diffuse p': make_basis('T', 1, (1,)),
          'diffuse d': make_basis('T', 1, (2,)),
          'tight p': base + [tight_p]}
shell_c6 = {name: fci_atom(b)['C6'] for name, b in trials.items()}
restored = {name: (v - plain_t['C6']) / (aug_t['C6'] - plain_t['C6'])
            for name, v in shell_c6.items()}
assert restored['diffuse p'] > 0.8
assert all(abs(restored[k]) < 0.2 for k in restored if k != 'diffuse p')


# ---------- MP2 C6 from pair energies of the real dimer ----------
def dimer_pair_energy(basis, R):
    mol = gto.M(atom=[['He', (0, 0, 0)], ['He', (0, 0, R)]],
                basis={'He': basis}, unit='Bohr', verbose=0)
    mf = run_hf(mol)
    occ, vir = mf.mo_coeff[:, :2], mf.mo_coeff[:, 2:]
    _, rotation = eigh(occ.T @ mol.intor('int1e_r')[2] @ occ)
    local = occ @ rotation
    nv = vir.shape[1]
    k = transform_integrals(
        mol, (local[:, :1], vir, local[:, 1:], vir)).reshape(nv, nv)
    ev = mf.mo_energy[2:]
    gap = ev[:, None] + ev[None, :] - mf.mo_energy[:2].sum()
    return -2 * np.sum(k * (2 * k - k.T) / gap)


def remove_c8(R1, y1, R2, y2):
    return (R2**2 * y2 - R1**2 * y1) / (R2**2 - R1**2)


dimer_c6 = {}
for name, layers in (('cc-pVTZ', 0), ('aug-cc-pVTZ', 1)):
    y = [-dimer_pair_energy(make_basis('T', layers), R) * R**6
         for R in (20.0, 30.0)]
    dimer_c6[name] = remove_c8(20.0, y[0], 30.0, y[1])
    assert abs(dimer_c6[name] / results[name]['mp2'] - 1) < 0.01

# ---------- interatomic geminal, cc-pVTZ orbital basis ----------
gamma = 1.0
small = plain_t['mf']
big = make_atom(base + make_basis('Q', 2))
s_val, s_vec = eigh(big.intor('int1e_ovlp'))
good = s_val > 1e-8
ortho = s_vec[:, good] / np.sqrt(s_val[good])
cross = gto.intor_cross('int1e_ovlp', big, small.mol)
coords_small = ortho.T @ cross @ small.mo_coeff
assert np.allclose(coords_small.T @ coords_small,
                   np.eye(small.mol.nao), atol=1e-5)
phi = coords_small[:, 0] / np.linalg.norm(coords_small[:, 0])
virt = coords_small[:, 1:]
virt = virt - np.outer(phi, phi @ virt)
virt, _ = np.linalg.qr(virt)
phi_ao = ortho @ phi
fock = ortho.T @ scf.RHF(big).get_fock(
    dm=2 * np.outer(phi_ao, phi_ao)) @ ortho
eps = phi @ fock @ phi
e_virt, rot = eigh(virt.T @ fock @ virt)
virt = virt @ rot
rest = null_space(np.column_stack([phi, virt]).T)
excited = np.column_stack([virt, rest])
F = excited.T @ fock @ excited
e_all, u_all = eigh(F)
nv = virt.shape[1]

# Atom-centred quadrature grid, shared by both atoms after translation.
xr, wr = np.polynomial.legendre.leggauss(36)
sr = (1 + xr) / 2
radius = 10 * sr**2
w_radius = wr / 2 * 20 * sr * radius**2
ct, wt = np.polynomial.legendre.leggauss(12)
az = 2 * np.pi * (np.arange(8) + 0.5) / 8
rr, cz, aa = np.meshgrid(radius, ct, az, indexing='ij')
st = np.sqrt(1 - cz**2)
points = np.column_stack([(rr * st * np.cos(aa)).ravel(),
                          (rr * st * np.sin(aa)).ravel(),
                          (rr * cz).ravel()])
weights = (w_radius[:, None, None] * wt[None, :, None]
           * np.full(8, 2 * np.pi / 8)[None, None, :]).ravel()
ao = big.eval_gto('GTOval_sph', points)
phi_grid = ao @ phi_ao
assert abs(np.sum(weights * phi_grid**2) - 1) < 1e-5
density = (weights * phi_grid)[:, None] * (ao @ (ortho @ excited))


def geminal_model(R):
    r12 = cdist(points, points + np.array([0.0, 0.0, R]))
    g = density.T @ (1 / r12) @ density
    w = -(density.T @ np.exp(-gamma * r12) @ density) / gamma
    w[:nv, :nv] = 0.0
    gap = e_virt[:, None] + e_virt[None, :] - 2 * eps
    t0 = -g[:nv, :nv] / gap
    e0 = np.sum(t0 * g[:nv, :nv])
    lw = F @ w + w @ F - 2 * eps * w
    a = np.sum(w * g) + np.sum(t0 * lw[:nv, :nv])
    b = np.sum(w * lw) - np.sum(lw[:nv, :nv]**2 / gap)
    g_diag = u_all.T @ g @ u_all
    e_full = -np.sum(g_diag**2 / (e_all[:, None] + e_all[None, :] - 2 * eps))
    fixed = sum(2 * (2 * t * a + t * t * b) for t in (3 / 8, 1 / 4))
    missing = 4 * (e0 - e_full)
    return dict(conv=4 * e0, missing=missing, fixed=fixed,
                free=4 * a * a / b / missing, t_free=-a / b)


distances = [8.0, 12.0, 16.0, 20.0, 24.0]
rows = {R: geminal_model(R) for R in distances}
c6_grid = remove_c8(20.0, -rows[20.0]['conv'] * 20.0**6,
                    24.0, -rows[24.0]['conv'] * 24.0**6)
assert abs(c6_grid / plain_t['mp2'] - 1) < 0.01
decay = np.log(abs(rows[16.0]['fixed']) * 16.0**3
               / (abs(rows[24.0]['fixed']) * 24.0**3)) / 8.0
assert abs(decay - gamma) < 0.08
tail = [rows[R]['missing'] * R**6 for R in (20.0, 24.0)]
assert tail[1] > 0.05 and abs(tail[0] / tail[1] - 1) < 0.1
assert abs(rows[24.0]['fixed']) < 1e-4 * rows[24.0]['missing']
assert rows[24.0]['free'] > 0.01
assert abs(rows[20.0]['free'] / rows[24.0]['free'] - 1) < 0.25

# ---------- output ----------
print('He atom, FCI: energy (Eh), polarisability (a0^3), C6 (Eh a0^6)')
for name, r in results.items():
    print(f"{name:14s} n={r['n']:2d} E={r['E']:.6f} "
          f"alpha={r['alpha']:.4f} C6={r['C6']:.4f} "
          f"C6/reference={100 * r['C6'] / reference:.1f} %")
print(f'C6 aug-cc-pVTZ by frequency integral: {c6_integral:.4f} Eh a0^6')
hartree_ev = constants.physical_constants['Hartree energy in eV'][0]
bohr_angstrom = constants.physical_constants['Bohr radius'][0] * 1e10
print(f'Reference C6 converted: '
      f'{reference * hartree_ev * bohr_angstrom**6:.4f} eV angstrom^6')
print('One shell added to cc-pVTZ: FCI C6 and share of augmentation gain')
for name, value in shell_c6.items():
    print(f'{name:10s} C6={value:.4f} Eh a0^6, '
          f'share={100 * restored[name]:.1f} %')
print(f"Diffuse p exponent: "
      f"{smallest_exponent(make_basis('T', 1), 1):.4f} a0^-2")
print(f'Smallest p exponent in cc-pVTZ: {p_low:.4f} a0^-2')
print(f'Tight p exponent: {tight_p[1][0]:.4f} a0^-2')
print('MP2 C6 (Eh a0^6): orbital formula and real-dimer pair energies')
for name, value in dimer_c6.items():
    print(f"{name:12s} formula={results[name]['mp2']:.4f} dimer={value:.4f}")
print(f'cc-pVTZ MP2 C6 by two-centre quadrature: {c6_grid:.4f} Eh a0^6')
print(f'Geminal exponent gamma: {gamma:.2f} a0^-1')
print(f'Occupied orbital decay constant: {np.sqrt(-2 * eps):.4f} a0^-1')
print('Geminal model: missing energy times R^6 (Eh a0^6), fixed change (Eh)')
for R, r in rows.items():
    print(f"R={R:4.1f} a0 missing*R^6={r['missing'] * R**6:.4f} "
          f"fixed change={r['fixed']:.3e}")
print('Share of missing energy recovered; optimised amplitude t')
for R, r in rows.items():
    print(f"R={R:4.1f} a0 fixed={-100 * r['fixed'] / r['missing']:.3e} % "
          f"free={100 * r['free']:.1f} % t={r['t_free']:.3e}")
print(f'Decay rate of fixed change times R^3: {decay:.4f} a0^-1')
print('success')
```

Printed output:

```
He atom, FCI: energy (Eh), polarisability (a0^3), C6 (Eh a0^6)
cc-pVDZ        n= 5 E=-2.887595 alpha=0.3027 C6=0.1975 C6/reference=13.5 %
aug-cc-pVDZ    n= 9 E=-2.889548 alpha=1.3623 C6=1.4746 C6/reference=100.8 %
cc-pVTZ        n=14 E=-2.900232 alpha=0.6389 C6=0.5766 C6/reference=39.4 %
aug-cc-pVTZ    n=23 E=-2.900598 alpha=1.3793 C6=1.4682 C6/reference=100.4 %
cc-pVQZ        n=30 E=-2.902411 alpha=0.8946 C6=0.9018 C6/reference=61.6 %
aug-cc-pVQZ    n=46 E=-2.902534 alpha=1.3842 C6=1.4634 C6/reference=100.0 %
d-aug-cc-pVQZ  n=62 E=-2.902537 alpha=1.3852 C6=1.4631 C6/reference=100.0 %
C6 aug-cc-pVTZ by frequency integral: 1.4682 Eh a0^6
Reference C6 converted: 0.8742 eV angstrom^6
One shell added to cc-pVTZ: FCI C6 and share of augmentation gain
diffuse s  C6=0.5755 Eh a0^6, share=-0.1 %
diffuse p  C6=1.4277 Eh a0^6, share=95.5 %
diffuse d  C6=0.5817 Eh a0^6, share=0.6 %
tight p    C6=0.5811 Eh a0^6, share=0.5 %
Diffuse p exponent: 0.1993 a0^-2
Smallest p exponent in cc-pVTZ: 0.7580 a0^-2
Tight p exponent: 12.2242 a0^-2
MP2 C6 (Eh a0^6): orbital formula and real-dimer pair energies
cc-pVTZ      formula=0.5135 dimer=0.5135
aug-cc-pVTZ  formula=1.1202 dimer=1.1201
cc-pVTZ MP2 C6 by two-centre quadrature: 0.5135 Eh a0^6
Geminal exponent gamma: 1.00 a0^-1
Occupied orbital decay constant: 1.3547 a0^-1
Geminal model: missing energy times R^6 (Eh a0^6), fixed change (Eh)
R= 8.0 a0 missing*R^6=0.7751 fixed change=-7.318e-07
R=12.0 a0 missing*R^6=0.6653 fixed change=-4.046e-09
R=16.0 a0 missing*R^6=0.6323 fixed change=-2.995e-11
R=20.0 a0 missing*R^6=0.6179 fixed change=-2.722e-13
R=24.0 a0 missing*R^6=0.6103 fixed change=-2.826e-15
Share of missing energy recovered; optimised amplitude t
R= 8.0 a0 fixed=2.475e+01 % free=62.9 % t=1.406e+00
R=12.0 a0 fixed=1.816e+00 % free=46.6 % t=1.588e+01
R=16.0 a0 fixed=7.947e-02 % free=39.6 % t=3.116e+02
R=20.0 a0 fixed=2.820e-03 % free=35.9 % t=7.960e+03
R=24.0 a0 fixed=8.849e-05 % free=33.6 % t=2.374e+05
Decay rate of fixed change times R^3: 1.0065 a0^-1
success
```
